# How Long an Adsorbed Molecule Stays on a Surface at 300 K: a program that tests the result

```python
"""Residence time of an adsorbed molecule: tau = exp(E/kT)/nu.

E: well depth (desorption barrier), nu: vibration frequency along the
surface normal, T: temperature, k: Boltzmann constant.
Example: ammonia on a TaN film at 300 K, with rough typical inputs.
The tests rebuild rates from phase-space integrals and explicit sums.
Corrections for well shape, quantum levels, pinning and return from
the gas are sized for the same example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k_B, h, eV = const.k, const.h, const.e
T = 300.0                     # K
nu = 1.0e13                   # 1/s
barriers = [0.3, 0.6, 0.9]    # eV
kT = k_B * T                  # J
kT_eV = kT / eV


def residence_time(E_eV, temperature=T, frequency=nu):
    return np.exp(E_eV * eV / (k_B * temperature)) / frequency


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


taus = [residence_time(E) for E in barriers]

# Ammonia: mass and moment of inertia for tilting, from its geometry
m_N = 14.003 * const.atomic_mass
m_H = 1.008 * const.atomic_mass
mass = m_N + 3 * m_H
bond, angle = 0.101e-9, np.radians(107.0)
ring = 2 * bond * np.sin(angle / 2) / np.sqrt(3)
height = np.sqrt(bond**2 - ring**2)
atoms = [[0.0, 0.0, height]]
for phi in 2 * np.pi * np.arange(3) / 3:
    atoms.append([ring * np.cos(phi), ring * np.sin(phi), 0.0])
atoms = np.array(atoms)
masses = np.array([m_N, m_H, m_H, m_H])
atoms -= masses @ atoms / mass
x, y, z = atoms.T
inertia = np.sum(masses * (y**2 + z**2))
assert close(inertia, np.sum(masses * (x**2 + z**2)), 1e-9)

# Rate from outward flux at the exit divided by population in the well
v_thermal = np.sqrt(kT / mass)
half_flux = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                 0, 12)[0]
amplitude = v_thermal / (2 * np.pi * nu)
flux_rates = []
for E, tau in zip(barriers, taus):
    exit_point = np.sqrt(2 * E / kT_eV)
    well = quad(lambda u: np.exp(-u*u/2), -10, exit_point)[0]
    rate = (v_thermal * half_flux * np.exp(-E / kT_eV)
            / (amplitude * well))
    flux_rates.append(rate)
    assert close(1 / rate, tau, 1e-5)

# Mean wait summed over single tries, for the lowest barrier
p_try = flux_rates[0] / nu
tries = np.arange(1, int(40 / p_try), dtype=float)
weights = p_try * np.exp((tries - 1) * np.log1p(-p_try))
assert close(np.sum(tries * weights) / nu, taus[0], 1e-4)
survived = 1 - np.sum(weights[tries <= nu * taus[0]])
assert close(survived, np.exp(-1), 1e-4)

# Barrier for a stay of one second
E_one_second = kT_eV * np.log(nu * 1.0)
root = brentq(lambda E: np.log(residence_time(E)), 0.1, 2.0)
assert close(E_one_second, root, 1e-8)

# Morse well: ratio of its population integral to the harmonic one
morse_factors = []
for E in barriers:
    b = E / kT_eV
    integral = quad(lambda s: np.exp(-b * (1 - np.exp(-s))**2),
                    -3, 12, points=[0, 1, 3], limit=200)[0]
    factor = integral / np.sqrt(np.pi / b)
    morse_factors.append(factor)
    # the next term of the series is of order 1/b**2
    assert abs(factor - (1 + 1 / (2 * b))) < 1.5 / b**2

# Quantum levels of one vibration against the classical value
quantum_x = h * nu / kT
levels = np.arange(200)
level_sum = np.sum(np.exp(-quantum_x * (levels + 0.5)))
quantum_factor = quantum_x / (2 * np.sinh(quantum_x / 2))
assert close(level_sum * quantum_x, quantum_factor, 1e-9)

# Pinned molecule: room at the exit divided by room in the well.
# "Pinned" means held near site centres and close to upright;
# the molecule can still hop from site to site during its stay.
sites = 1.0e19                # 1/m^2, equal to 1e15 per cm^2
area = 1 / sites
nu_slide, nu_tilt = 2.0e12, 1.0e13
slide_gain = (area * mass * (2*np.pi*nu_slide)**2
              / (2 * np.pi * kT))
tilt_gain = 2 * inertia * (2*np.pi*nu_tilt)**2 / kT
stiff = mass * (2*np.pi*nu_slide)**2 / (2 * kT)
half_side = np.sqrt(area) / 2
line = half_side * quad(
    lambda s: np.exp(-stiff * (s * half_side)**2), -1, 1)[0]
assert close(area / line**2, slide_gain, 1e-4)
twist = inertia * (2*np.pi*nu_tilt)**2 / (2 * kT)
cone = quad(lambda a: 2*np.pi*np.sin(a) * np.exp(-twist * a*a),
            0, np.pi, points=[0.3, 1.0])[0]
# the formula takes small tilts, sin(a) = a: an error near 1 percent
assert close(4 * np.pi / cone, tilt_gain, 0.03)
pinned_gain = slide_gain * tilt_gain
pinned_taus = [tau / pinned_gain for tau in taus]

# Arrival from the gas and coverage left after a purge, with the
# ammonia pressure held constant. This takes the gas released by the
# layer itself to be swept away at once; slower removal leaves more.
pressure_torr, purge = 1.0e-6, 5.0
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
assert close(pressure / kT * v_thermal * half_flux, flux, 1e-8)
arrival = flux / sites


def coverage(tau, time=purge):
    steady = arrival * tau / (1 + arrival * tau)
    decay = np.exp(-(arrival + 1 / tau) * time)
    return steady + (1 - steady) * decay


for tau in [taus[1], taus[2], pinned_taus[2]]:
    run = solve_ivp(
        lambda t, c: arrival * (1 - c) - c / tau, (0, purge), [1.0],
        method="Radau", rtol=1e-8, atol=1e-11)
    assert run.success
    assert close(run.y[0, -1], coverage(tau), 1e-4)

T_use = 523.0
T_warm = T + 10

print(f"temperature: {T:.0f} K; attempt frequency: {nu:.1e} 1/s")
print(f"kT: {kT_eV:.5f} eV")
for E, tau in zip(barriers, taus):
    print(f"E = {E:.1f} eV: E/kT = {E/kT_eV:.3f}, "
          f"chance per try = {np.exp(-E/kT_eV):.3e}, "
          f"tau = {tau:.3e} s")
print(f"tau in handy units: {taus[0]*1e9:.1f} ns, "
      f"{taus[1]*1e3:.2f} ms, {taus[2]/60:.2f} min")
print(f"factor in tau per 0.3 eV: {taus[1]/taus[0]:.3e}")
print(f"barrier step for factor 10: {kT_eV*np.log(10):.4f} eV")
print(f"barrier for a stay of 1 s: {E_one_second:.3f} eV")
print(f"factor in tau for +0.05 eV: {np.exp(0.05/kT_eV):.2f}")
for E, tau in zip(barriers, taus):
    warm = residence_time(E, T_warm) / tau
    print(f"E = {E:.1f} eV: tau({T_warm:.0f} K)/tau(300 K) = "
          f"{warm:.3f}; tau({T_use:.0f} K) = "
          f"{residence_time(E, T_use):.3e} s")
for E, factor in zip(barriers, morse_factors):
    print(f"E = {E:.1f} eV: Morse/harmonic tau = {factor:.4f}, "
          f"first-order formula = {1 + kT_eV/(2*E):.4f}")
print(f"h nu/kT: {quantum_x:.3f}")
print(f"quantum/classical tau, one vibration: {quantum_factor:.3f}")
print(f"same, normal and two tilt modes: {quantum_factor**3:.3f}")
print(f"ammonia mass: {mass/const.atomic_mass:.3f} u")
print(f"N-H length: {bond*1e9:.3f} nm; "
      f"H-N-H angle: {np.degrees(angle):.0f} degrees")
print(f"ammonia tilt moment of inertia: {inertia:.3e} kg m^2")
print(f"site density: {sites/1e4:.1e} 1/cm^2; "
      f"area per site: {area*1e18:.3f} nm^2")
print(f"sliding frequency: {nu_slide:.1e} 1/s; "
      f"tilting frequency: {nu_tilt:.1e} 1/s")
print(f"rate gain from sliding freedom: {slide_gain:.1f}")
print(f"rate gain from tilting freedom: {tilt_gain:.1f}")
print(f"combined rate gain: {pinned_gain:.0f}")
print(f"effective attempt frequency: {nu*pinned_gain:.2e} 1/s")
print(f"barrier shift of equal effect: "
      f"{kT_eV*np.log(pinned_gain):.3f} eV")
for E, tau in zip(barriers, pinned_taus):
    print(f"E = {E:.1f} eV: tau if pinned = {tau:.3e} s")
print(f"constant ammonia pressure in purge: {pressure_torr:.1e} Torr; "
      f"purge time: {purge:.1f} s")
print(f"ammonia flux: {flux/1e4:.3e} 1/(cm^2 s)")
print(f"arrivals per site: {arrival:.3f} 1/s")
for E, tau in zip(barriers, taus):
    print(f"E = {E:.1f} eV: purge/tau = {purge/tau:.3e}, "
          f"left without return = {np.exp(-purge/tau):.3g}, "
          f"with return = {coverage(tau):.3g}")
print(f"E = 0.9 eV, pinned: left without return = "
      f"{np.exp(-purge/pinned_taus[2]):.2e}, "
      f"with return = {coverage(pinned_taus[2]):.3g}")
print("checks complete")
```

Running it gives:

```
temperature: 300 K; attempt frequency: 1.0e+13 1/s
kT: 0.02585 eV
E = 0.3 eV: E/kT = 11.605, chance per try = 9.125e-06, tau = 1.096e-08 s
E = 0.6 eV: E/kT = 23.209, chance per try = 8.326e-11, tau = 1.201e-03 s
E = 0.9 eV: E/kT = 34.814, chance per try = 7.597e-16, tau = 1.316e+02 s
tau in handy units: 11.0 ns, 1.20 ms, 2.19 min
factor in tau per 0.3 eV: 1.096e+05
barrier step for factor 10: 0.0595 eV
barrier for a stay of 1 s: 0.774 eV
factor in tau for +0.05 eV: 6.92
E = 0.3 eV: tau(310 K)/tau(300 K) = 0.688; tau(523 K) = 7.778e-11 s
E = 0.6 eV: tau(310 K)/tau(300 K) = 0.473; tau(523 K) = 6.050e-08 s
E = 0.9 eV: tau(310 K)/tau(300 K) = 0.325; tau(523 K) = 4.706e-05 s
E = 0.3 eV: Morse/harmonic tau = 1.0507, first-order formula = 1.0431
E = 0.6 eV: Morse/harmonic tau = 1.0231, first-order formula = 1.0215
E = 0.9 eV: Morse/harmonic tau = 1.0150, first-order formula = 1.0144
h nu/kT: 1.600
quantum/classical tau, one vibration: 0.901
same, normal and two tilt modes: 0.731
ammonia mass: 17.027 u
N-H length: 0.101 nm; H-N-H angle: 107 degrees
ammonia tilt moment of inertia: 2.790e-47 kg m^2
site density: 1.0e+15 1/cm^2; area per site: 0.100 nm^2
sliding frequency: 2.0e+12 1/s; tilting frequency: 1.0e+13 1/s
rate gain from sliding freedom: 17.2
rate gain from tilting freedom: 53.2
combined rate gain: 912
effective attempt frequency: 9.12e+15 1/s
barrier shift of equal effect: 0.176 eV
E = 0.3 eV: tau if pinned = 1.201e-11 s
E = 0.6 eV: tau if pinned = 1.316e-06 s
E = 0.9 eV: tau if pinned = 1.443e-01 s
constant ammonia pressure in purge: 1.0e-06 Torr; purge time: 5.0 s
ammonia flux: 4.915e+14 1/(cm^2 s)
arrivals per site: 0.491 1/s
E = 0.3 eV: purge/tau = 4.562e+08, left without return = 0, with return = 5.39e-09
E = 0.6 eV: purge/tau = 4.163e+03, left without return = 0, with return = 0.00059
E = 0.9 eV: purge/tau = 3.799e-02, left without return = 0.963, with return = 0.986
E = 0.9 eV, pinned: left without return = 8.87e-16, with return = 0.0662
checks complete
```
